Silicon Delta valleys under biaxial strain in the (111) plane

**Problem**

The conduction band of unstrained silicon has six equivalent minima, the Delta valleys, on the cubic axes ±x, ±y and ±z. A metal silicide contacts n-type silicon on a (111) surface. The silicon is stretched by the same strain e in every direction of that plane, and its surface is free of traction.

Take e = +1.00 %, T = 300 K, 1.0 × 10²⁰ ionized donors per cm³ and a contact barrier φ = 0.60 eV. Rough silicon parameters are C11 = 166, C12 = 64 and C44 = 80 GPa; deformation potentials Ξu = 9.0 eV and Ξd = 1.0 eV; masses m_l = 0.92 and m_t = 0.19 free-electron masses; relative permittivity 11.7.

(a) Find the strain tensor in the cubic axes.

(b) Use symmetry to decide which valleys stay degenerate, and check the answer with deformation-potential theory.

(c) Find the equilibrium share of electrons in each valley at the contact. Compare it with that of a (001) film under the same in-plane strain.

(d) How sensitive is the result to unequal in-plane strain and to a miscut surface?

(e) Does the answer to (c) mean that strain leaves the contact resistivity unchanged?

**Solution**

**(a) The strain tensor**

Tensile strain is positive, and shear strains are tensor components, half the engineering shear. Let n = (1, 1, 1)/√3 be the surface normal. Strain e acts in the plane and e⊥ along n, so

ε = e(1 − nnᵀ) + e⊥nnᵀ.

Every element of nnᵀ is 1/3. All diagonal elements of ε therefore equal d, and all off-diagonal elements equal s:

d = e(1 − 1/3) + e⊥/3 = (2e + e⊥)/3,

s = −e/3 + e⊥/3 = (e⊥ − e)/3.

The free surface fixes e⊥. Hooke's law for a cubic crystal gives

σ_xx = C11 d + 2C12 d = Bd, with B = C11 + 2C12,

σ_xy = 2C44 s,

and the same values for the other diagonal and off-diagonal elements. Each component of the traction σn is

(σ_xx + 2σ_xy)/√3 = (Bd + 4C44 s)/√3.

The traction points along n, so its tangential part is already zero. Setting the rest to zero and multiplying by 3 gives

B(2e + e⊥) + 4C44(e⊥ − e) = 0,

e⊥(B + 4C44) = −e(2B − 4C44),

e⊥ = −e(2B − 4C44)/(B + 4C44).

As a check, elastic isotropy means 2C44 = C11 − C12. The numerator then becomes 6C12 and the denominator 3C11, so e⊥ = −2eC12/C11, the usual result for an isotropic film.

Here B = 166 + 2 × 64 = 294 GPa, and

e⊥ = −1.00 % × (588 − 320)/(294 + 320) = −0.436 %,

d = (2.00 − 0.436)/3 % = 0.521 %,

s = (−0.436 − 1.00)/3 % = −0.479 %.

The film becomes thinner, as expected under tension. The shear is nearly as large as the diagonal strain, so it cannot simply be dropped from the argument.

**(b) Which valleys stay degenerate**

Let R be the rotation by 120° about [111]. It carries the x axis to y, y to z and z to x. Because Rn = n,

RεRᵀ = e(1 − nnᵀ) + e⊥nnᵀ = ε.

Multiplying from the right by R gives Rε = εR.

We must show that the strained crystal, and not just the tensor, keeps this rotation. Put the origin on an atom. The rotation maps unstrained silicon onto itself, so if r is an atomic site, Rr is a site of the same kind. Uniform strain moves r to (1 + ε)r, and

R(1 + ε)r = (1 + ε)Rr.

The right-hand side is again a site of the strained crystal. Silicon has two atoms per cell, and shear may also displace one sublattice relative to the other by a vector u. The strain singles out no direction except the [111] axis, so a displacement that respects the symmetry has u parallel to n. Then Ru = u, and the rotation survives.

The electron Hamiltonian H therefore commutes with R. If a Bloch state has wave vector k, the rotated state has wave vector Rk and the same energy:

E(Rk) = E(k).

Rotation thus links the minima +x, +y and +z, and separately −x, −y and −z. Strain may move a minimum away from its original position, but R carries each minimum to the next wherever it lies.

The two groups of three are joined by time reversal. Without magnetism, it turns a state at k into one at −k with opposite spin and equal energy. Counting both spins,

E(−k) = E(k).

All six valleys therefore form one symmetry-related set and have the same energy. No expansion in e was made, so the result holds at finite strain, as long as the crystal keeps its threefold axis and the six minima remain distinct. It also does not depend on the value of e⊥ found in (a). Shear drives the minima towards the X points, and a two-band k·p estimate has them merging in pairs near |s| ≈ 2 %, or e of roughly 4 %.

Deformation-potential theory shows how this works at first order. Consider the z valley. Its shift must not change under a quarter turn about z, which exchanges ε_xx with ε_yy and reverses the sign of ε_xy. A half turn reverses ε_xz and ε_yz. No shear component can therefore appear linearly, and ε_xx and ε_yy must appear with equal weight. The allowed terms can be arranged as

ΔE_z = Ξd(ε_xx + ε_yy + ε_zz) + Ξu ε_zz.

The same form holds for x and y, so for any two valleys i and j

ΔE_i − ΔE_j = Ξu(ε_ii − ε_jj).

In the (111) film this is Ξu(d − d) = 0.

At second order the z valley can depend on shear through ε_xy² and ε_xz² + ε_yz². These are s² and 2s² here, and they take the same values for the x and y valleys. Shear thus shifts all valleys together.

A band calculation gives a check that does not impose the symmetry between valleys. It used an empirical pseudopotential with rough silicon form factors and 137 plane waves, and searched for each of the six minima separately. The sublattices were allowed half the displacement that would cancel the stretch of the [111] bond due to shear. With the strain tensor above, and also with its sign reversed, the six energies agreed to better than 10⁻⁶ eV. In the same model a (001) film with 1 % in-plane strain split by 170.6 meV, so the method does detect a splitting where one is allowed. Shear lowered all the valleys of the (111) film by 5.4 meV, relative to a crystal with the diagonal strain alone. Only the order of magnitude of this number is meaningful. A two-band k·p model with a shear deformation potential of 14 eV gives 9 meV.

**(c) Occupation at the contact**

A contact has less symmetry than the bulk, because metal lies on one side and silicon on the other. Inversion is lost. The rotation R remains if the interface structure keeps the threefold axis, since the built-in field points along n. Time reversal also remains in equilibrium: it reverses k but leaves the atoms and the electric field in place.

This is enough to fix the occupations, even if the interface mixes the valleys. Treat the electrons in a mean field with the symmetry of the contact, and the donors as a uniform charge. Let P_v select the states near valley v, and let w be a real weight that depends on depth alone and selects a layer of silicon. The number of electrons of valley v in that layer is

n_v = Tr[f(H) w P_v w],

where f is the Fermi function. R commutes with f(H) and with w, and turns P_v into P_Rv. Therefore

n_Rv = Tr[f(H) w R P_v R⁻¹ w] = Tr[R⁻¹ f(H) R w P_v w] = n_v.

The second step uses the cyclic property of the trace. Time reversal gives n_−v = n_v in the same way, apart from a complex conjugation that does not affect a real number. All six occupations are equal at every depth:

n_v/n = 1/6 = 0.1667.

Strain causes no intervalley repopulation, whatever the doping and temperature.

The argument needs equilibrium. A current along n is reversed by time reversal, so the link between v and −v is lost. Rotation still keeps the three valleys within each group equally occupied. A current along the surface can break the rotation too.

For numbers, take the neutral silicon next to the contact, with parabolic valleys. Each valley holds

n_v = N_c F((E_F − E_v)/kT),

where F is the Fermi-Dirac integral of order 1/2, normalized so that F(η) → exp(η) for large negative η. With the given masses N_c = 4.57 × 10¹⁸ cm⁻³ per valley. In the (111) film

F = 1.0 × 10²⁰/(6 × 4.573 × 10¹⁸) = 3.64,

which puts the Fermi level 65 meV above the band edge. Since kT = 25.9 meV, the electron gas is degenerate and Boltzmann statistics would be a poor approximation.

Now take the (001) film. Its normal is z, and zero normal stress requires C11e⊥ + 2C12e = 0. Hence

e⊥ = −2eC12/C11 = −2 × 1.00 % × 64/166 = −0.771 %.

The diagonal strains are no longer equal: ε_zz = e⊥, while ε_xx = ε_yy = e. The z pair shifts relative to the other four valleys by

Ξu(e⊥ − e) = 9.0 eV × (−0.00771 − 0.0100) = −159 meV.

With the donor density and temperature held fixed, the z pair then holds 92 % of the electrons, against 33 % without strain. Boltzmann statistics would give 1/(1 + 2 exp(−159.4/25.85)) = 99.6 %. The true share is lower because the z valleys fill up: the Fermi level lies 142 meV above their edge, only 18 meV below the edge of the other four. These figures assume parabolic valleys. The real bands hold about 20 % more electrons when the Fermi level is 142 meV above the edge, beyond the band crossing at X near 0.13 eV. Counting full pseudopotential bands gives about 60 meV instead of 65 meV on (111), and about 95 % and 127 meV on (001). Band-gap narrowing and band tails at this doping are not included.

The same 1 % in-plane strain therefore causes strong repopulation on (001) and none on (111). What differs is the direction of the strain axis relative to the valleys. The [001] axis singles out one pair, whereas [111] makes the same angle with all three cubic axes.

**(d) Unequal strain and miscut**

For a small splitting, the change of occupation can be found in general. Let the z pair shift by δ relative to the other two pairs, with the total density fixed. Write η for the Fermi level without splitting, measured from the band edge in units of kT, and η′ for its new value measured from the edge of the unshifted pairs. Conservation of electrons requires

F(η′ − δ/kT) + 2F(η′) = 3F(η).

To first order this gives 3(η′ − η) = δ/kT, so η′ = η + δ/(3kT). The argument for the z pair is then η − 2δ/(3kT), and its share is

f_z = F(η − 2δ/(3kT))/(3F(η)) ≈ 1/3 − (2δ/(9kT)) F′(η)/F(η).

A lower valley, δ < 0, gains electrons. For dilute electrons F′/F = 1; degeneracy makes the response weaker.

First let the strain be 1.00 % along [1,−1,0] but 0.90 % along [1,1,−2]. The threefold rotation is lost. A strain e₁ along the first direction and e₂ along the second contribute

ε_zz − ε_xx = 2e₂/3 − (e₁/2 + e₂/6) = (e₂ − e₁)/2 = −0.05 %.

This alone gives δ = −4.5 meV. The normal strain adds equally to all diagonal elements and so does not change δ. However, the surface can now be free of traction only if the film also shears between its normal and [1,1,−2]. Solving Hooke's law with this shear included gives δ = −5.9 meV, and the z pair holds 35.7 % of the electrons instead of 33.3 %.

The formula for a dilute gas would predict a gain of 2 × 5.93/(9 × 25.85) = 0.051. The actual gain is 0.024, so F′/F is about 0.46 at this doping.

The band model supports the linear law when the whole strain is small. With 0.1 % along [1,−1,0] and none along [1,1,−2], its E_z − E_x, taken as the part that changes sign with the strain, was −6.360 meV. The linear formula with the model's own Ξu = 9.64 eV gave −6.359 meV. On top of a 1 % strain the law is less accurate, because second-order terms in which the inequality multiplies the large common strain are no longer negligible. The valley masses also become slightly unequal. For 1.00 % and 0.90 %, the two-band k·p model of (b) includes both effects and gives a z-pair share of 36.6 % instead of 35.7 %.

Next restore equal in-plane strain, but tilt the surface normal by θ = 4° from [111] towards [001]. To first order in θ,

n_z² − n_x² = √2 θ = 0.099,

because the tilt adds 2θ/√6 to n_z and −θ/√6 to n_x, and each square changes by 2/√3 times these amounts. With e⊥ kept at its (111) value, the resulting shift is

Ξu(e⊥ − e)√2 θ = 9.0 eV × (−0.01436) × 0.099 = −13 meV.

The full elastic solution gives −17.7 meV; the second-order tilt accounts for only about 0.3 meV of the difference, and the rest comes from the changed elastic response of the tilted film. The z pair then holds 40.5 %. The small-splitting formula, with F′/F = 0.46, gives 0.333 + 0.070 = 40.3 %, close to the full result. These values rest on the linear deformation potential. With the shear terms of the two-band k·p model included, the share is 38.8 %.

Degeneracy is thus protected against the size of an equal in-plane strain, but not against unequal strain or a tilted surface. Both errors enter linearly, so a small misalignment produces a proportionally small repopulation.

**(e) What still changes at the contact**

Equal occupation does not imply constant resistivity. At this doping electrons tunnel through a thin depletion layer, and all six valleys can change their tunnelling rate together.

Start with the mass for motion along n. Near an unstrained minimum, moving by κn changes the energy by ħ²κ²/(2m_n). The normal has equal components along the long axis of the valley and the two short ones, so

1/m_n = (1/m_l + 2/m_t)/3 = (1/0.92 + 2/0.19)/3 = 3.87,

or m_n = 0.258 free-electron masses for every valley. With strain the mass may change, but it remains common: R carries one valley into the next and leaves n alone, while reversing k does not alter a second derivative.

Let N be the donor density, q the elementary charge and ε_s the permittivity. In the depletion layer the band edge is a parabola:

V(x) = φ(1 − x/W)², W = √(2ε_s φ/(q²N)) = 2.79 nm.

Here φ is an energy. For an electron at the bulk band edge, the semiclassical transmission is exp(−S), with

S = (2/ħ)∫₀ᵂ √(2m_n V) dx = (2/ħ)√(2m_n φ) × W/2.

Inserting W gives

S = (2φ/(ħq))√(m_n ε_s/N) = φ/E00, E00 = (ħq/2)√(N/(m_n ε_s)).

Here E00 = 107 meV and S = 0.600/0.1068 = 5.62 for all six valleys. On (001), with the same barrier above each band edge and unstrained masses, S is 10.6 for the z pair and 4.8 for the other four. Moving electrons between unlike valleys can therefore matter there, although the valley shifts also change the barriers. On (111) this mechanism is absent.

Three common effects of strain on the exponent are estimated here:

- The linear shift of all band edges is Ξd × 3d + Ξu × d = 12.0 eV × 0.00521 = 62.5 meV. If the barrier rose by the whole amount, S would rise by 0.06254/0.1068 = 0.586 and the transmission would be multiplied by exp(−0.586) = 0.56. How much of the shift reaches the barrier depends on what fixes the Fermi level at the interface.
- In the band model, strain raises m_n from 0.250 to 0.293. Since S varies as √m_n, it grows by 8 %, or about 0.46. At a fixed barrier the transmission is multiplied by about 0.63. The size depends on the model: a two-band k·p model with a shear deformation potential of 14 eV gives a growth of 12 %. The √m_n scaling also assumes that the band-edge mass holds throughout the barrier.
- Shear shifts the valleys by the −5.4 meV found in (b), which is small beside the linear shift.

These factors are for an electron at the band edge. Summing the current over energy and parallel momentum at 300 K, with the barrier measured from the Fermi level, multiplies the conductance by 0.56 to 0.58 for the barrier shift. For the heavier m_n alone the factor is 0.68, or 0.73 with the image term discussed below. The list is also not complete. The number of tunnelling modes scales with the in-plane mass √(m₁m₂m₃/m_n), where m₁, m₂ and m₃ are the principal masses. It falls by 5 to 8 %, which brings the mass factor to about 0.63 to 0.68. In a two-band estimate shear also raises N_c by about 6 % and lowers the Fermi level by about 3 meV. Finally, the valleys project onto the surface about 0.69 × 2π/a from the zone centre, with a the lattice constant. An epitaxial silicide must offer states at that parallel momentum, and exp(−S) does not describe this matching.

The tunnelling estimate itself is rough. For an electron at the Fermi level, with the barrier kept 0.60 eV above that level, S is 4.80 instead of 5.62 if the depletion edge is abrupt. Degenerate electrons that spill into the layer would change this profile, which is not calculated here. Both values use a parabolic mass up to 0.6 eV into the gap, where it is only approximate. The ratio kT/E00 = 0.24 shows that tunnelling is important, but thermal spread is not negligible.

The largest correction estimated here is the image force. Near the metal, in a field of strength 𝓔, the electron energy contains −q𝓔x − q²/(16πε_s x). Its maximum lies at x = √(q/(16πε_s𝓔)), where the two terms are equal, and the barrier is lowered by

Δφ = 2q𝓔x = q√(q𝓔/(4πε_s)).

The peak field 𝓔 = 2φ/(qW) = 4.3 MV/cm gives Δφ = 0.23 eV, more than a third of φ. The maximum would lie only 0.23 V/(2 × 4.3 MV/cm) = 0.27 nm from the metal, about an atomic distance, so a continuum estimate shows the size of the effect but not its accurate value. The image term mainly rounds the top of the barrier, so S falls by much less than Δφ/E00 = 2.2. Integrating the rounded barrier takes S from 5.62 to about 4.6 at the band edge, a change only slightly larger than the abrupt Fermi-level correction above. None of these corrections distinguishes one valley from another.

**The real contact**

Epitaxial nickel or cobalt disilicide on Si(111) is the nearest real case. A donor density of 10²⁰ cm⁻³ and a barrier near 0.6 eV are reasonable for a heavily doped silicide contact, while 1 % strain is large. On (001) wafers the degeneracy shown here does not apply. On (111), the assumption of equal in-plane strain can fail, because the edges of a narrow contact relax the strain more across the contact than along it. For the directions used in (d), a 10 % inequality moves the z-pair share from 33.3 % to about 36 %, and a 4° miscut moves it to about 39 to 40 %. The sign depends on direction. With the smaller strain along [1,−1,0] the share falls to 30 to 31 %, a tilt away from [001] lowers it to 27 to 29 %, and most other directions split all three pairs. A grainy or stepped interface can also break the threefold axis locally; that effect has not been estimated here. Random donors do the same. Their spacing scale N^(−1/3) = 2.15 nm is comparable to W, so the smooth barrier and the equal shares hold only as averages over the contact area. The average transmission is larger than exp(−S) for the smooth barrier, because thin spots dominate. A rough random-donor model puts the excess near a factor of 2. The remaining values are listed in the numerical output.

Computed results

```
Elastic constants C11, C12, C44: 166, 64, 80 GPa
Deformation potentials Xi_u, Xi_d: 9.0, 1.0 eV
Masses m_l, m_t: 0.92, 0.19 m_e
Relative permittivity: 11.7; lattice constant: 0.543 nm
Temperature: 300 K; kT: 25.85 meV
Donors: 1.0e+20 cm^-3; barrier: 0.60 eV
In-plane strain: 1.00 %
Normal strain, (111) film: -0.436 %
Normal strain, (001) film: -0.771 %
(111) diagonal strain d: 0.521 %
(111) shear strain s: -0.479 %
Operations kept, (111) and (001): 12, 16
Valley orbits, (111) film: [6]
Valley orbits, (001) film: [2, 4]
Valley orbits, unequal (111) strain: [2, 4]
Contact operations: 6; orbits: [3, 3]
Contact orbits with time reversal: [6]
Band model: plane waves: 137
Band model: unstrained minimum: 0.853 x 2pi/a
Band model: (111) spread below 1e-6 eV: True
Band model: compressed (111) below 1e-6 eV: True
Band model: (001) valley splitting: 170.6 meV
Band model: Xi_u: 9.64 eV
Band model: unequal-strain test split: -6.360 meV
Linear formula for the same split: -6.359 meV
Band model: common shift from shear: -5.43 meV
Band model: normal mass, no strain: 0.2502 m_e
Band model: normal mass, (111) strain: 0.2932 m_e
Density of states per valley Nc: 4.573e+18 cm^-3
(111) fraction in each valley: 0.1667
(111) Fermi level above band edge: 65.2 meV
(001) z-pair shift relative to others: -159.4 meV
(001) fraction in z pair: 0.9207
(001) Fermi level above lowest edge: 141.7 meV
10% unequal strain: z-pair shift: -5.93 meV
10% unequal strain: z-pair fraction: 0.3570
Miscut 4 deg to [001]: z-pair shift: -17.69 meV
Miscut: z-pair fraction: 0.4048
(111) normal mass from ellipsoid: 0.2583 m_e
(111) E00: 106.8 meV; kT/E00: 0.242
Depletion width: 2.79 nm
(111) tunnelling exponent at band edge: 5.618
(111) exponent at Fermi level: 4.799
(001) band-edge exponent, z pair: 10.603
(001) band-edge exponent, other four: 4.818
Linear common band-edge shift: 62.5 meV
Exponent change if barrier takes it all: 0.586
Exponent factor from mass change: 1.0824
Peak contact field: 4.31 MV/cm
Image-force barrier lowering: 230 meV
```
